**Schottky disorder in MO₂: the one-third activation law**

For free, fully ionised Schottky defects, the vacant fraction of oxygen sites is \(x_O=\exp(-G_S/3k_BT)\), and its activation energy is \(H_S/3\). Here \(G_S\) and \(H_S\) are the free energy and enthalpy of one metal vacancy plus two oxygen vacancies. The program asserts that a partition sum over the number of Schottky sets reproduces the fraction and its slope for a constant formation energy, and the slope \(H_S/3\) when vibrational free energy is included. It also asserts that, if every vacancy is kept fully ionised, the law gives the fraction at 1300 K when carriers are included and the oxygen chemical potential is shifted by 1 eV either way from the stoichiometric point. Vacancies in lower charge states, which can add to the total under reducing conditions, are left out of this test. Numerical mass-action solutions are asserted to give the limiting slopes for acceptors, donors, oxygen Frenkel pairs and bound vacancy pairs. For a model energy of 6 eV at 1300 K, the output gives \(x_O=1.76\times10^{-8}\) and a slope of 2.000 eV. Rough estimates in the output multiply this ideal value by about 14 for 1 ppm of acceptors, by about six for a mean-field film between electrodes at −0.1 V, and by over a thousand for vacancy binding with clusters counted up to trios. The last two show only that the ideal value can fail, not by how much, because the film estimate omits image charges and the binding estimate omits larger clusters.

## Check in Python

```python
# Result under test: in MO2 with free, fully ionised Schottky defects,
#   x_O = exp(-G_S/(3 kT)),  -d ln x_O / d(1/kT) = H_S/3.
# x_O: vacant fraction of oxygen sites; x_M: vacant fraction of metal sites.
# G_S, H_S: free energy and enthalpy of one set (1 metal + 2 oxygen vacancies).
# kT: thermal energy in eV. Model inputs are rough, round values.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

kB = sc.k / sc.e
hartree = sc.physical_constants['Hartree energy in eV'][0]
E_S, T, volume, gap, eps_r = 6.0, 1300.0, 35.0, 5.8, 20.0
film_nm, neighbours = 3.0, 7
kT = kB * T
N_cation = 1e30 / volume                     # metal sites per m^3


def law(G, kt):
    return np.exp(-G / (3 * kt))


def slope(fraction, kt=kT, step=0.02):
    """Activation energy -d ln x / d(1/kT) by a central difference."""
    b = 1 / kt
    hi, lo = fraction(1 / (b * (1 + step))), fraction(1 / (b * (1 - step)))
    return -(np.log(hi) - np.log(lo)) / (2 * step * b)


# --- Partition sum over the number n of Schottky sets ---------------------
N_units, n_max = 1e12, 200000
j = np.arange(1, 2 * n_max + 1, dtype=float)
n = j[:n_max]
ln_ways = (np.cumsum(np.log((N_units + n) / n))
           + np.cumsum(np.log((2 * N_units + j) / j))[1::2])


def counted(G, kt):
    ln_w = ln_ways - n * G / kt
    w = np.exp(ln_w - ln_w.max())
    return np.sum(w * n / (N_units + n)) / np.sum(w)


x0 = law(E_S, kT)
x_count = counted(E_S, kT)
slope_count = slope(lambda t: counted(E_S, t))
assert abs(x_count / x0 - 1) < 2e-4
assert abs(slope_count - E_S / 3) < 5e-4

# --- Vibrational free energy: 12 modes soften from 0.06 to 0.05 eV --------
modes, w_perfect, w_defect = 12, 0.06, 0.05


def oscillator(w, kt):
    levels = w * (np.arange(600) + 0.5)
    boltz = np.exp(-levels / kt)
    return -kt * np.log(boltz.sum()), (levels * boltz).sum() / boltz.sum()


def G_and_H(kt):
    f1, u1 = oscillator(w_perfect, kt)
    f2, u2 = oscillator(w_defect, kt)
    return E_S + modes * (f2 - f1), E_S + modes * (u2 - u1)


G_vib, H_vib = G_and_H(kT)
slope_vib = slope(lambda t: counted(G_and_H(t)[0], t))
assert abs(slope_vib - H_vib / 3) < 5e-4
assert abs(slope_vib - G_vib / 3) > 0.02
S_vib = (H_vib - G_vib) / kT
vib_factor = law(G_vib, kT) / x0

# --- Neutrality with carriers and an oxygen reservoir ---------------------
# Band densities of states use the free-electron mass.
N_band = 2 * (2 * np.pi * sc.m_e * sc.k * T / sc.h**2)**1.5
n_i = N_band * np.exp(-gap / (2 * kT))
g_O = -3.3                                   # arbitrary split of E_S
g_M = E_S - 2 * g_O


def open_crystal(mu):
    def parts(ef):
        return (np.exp(-(g_O + mu + 2 * ef) / kT),
                np.exp(-(g_M - 2 * mu - 4 * ef) / kT))

    def charge(ef):
        xo, xm = parts(ef)
        holes = N_band * np.exp(-ef / kT)
        electrons = N_band * np.exp(-(gap - ef) / kT)
        return holes - electrons + 4 * N_cation * (xo - xm)
    ef = brentq(charge, -3, 9, xtol=1e-13)
    return parts(ef)[0], ef


mu_st = E_S / 3 - g_O - gap                  # stoichiometric point
x_mid, ef_mid = open_crystal(mu_st)
assert abs(ef_mid - gap / 2) < 1e-6
for shift in (-1.0, 0.0, 1.0):
    assert abs(open_crystal(mu_st + shift)[0] / x0 - 1) < 1e-3
poor = brentq(lambda d: open_crystal(mu_st + d)[0] / x0 - 1.1, -6, 0)
rich = brentq(lambda d: open_crystal(mu_st + d)[0] / x0 - 0.9, 0, 6)

# --- Competing defects: mass action plus neutrality, per metal site -------
def competing(kt, acceptor=0.0, pair_bind=None, E_AF=None):
    """Return free x_O and number of charged pairs per metal site.
    Negative acceptor means donor. One interstitial site per formula unit."""
    K = np.exp(-E_S / kt)

    def pairs(x):
        if pair_bind is None:
            return 0.0
        return neighbours * K / x * np.exp(pair_bind / kt)

    def charge(lnx):
        x = np.exp(lnx)
        inter = 0.0 if E_AF is None else np.exp(-E_AF / kt) / x
        return 4 * x - 4 * K / x**2 - 2 * pairs(x) - 2 * inter - acceptor
    x = np.exp(brentq(charge, -60, 0, xtol=1e-13))
    return x, pairs(x)


coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10     # eV angstrom
d_MO, d_OO = 2.1, 2.8
B_pair = 8 * coulomb / (eps_r * d_MO)
B_trio = 2 * B_pair - 4 * coulomb / (eps_r * d_OO)
s_acc = slope(lambda t: competing(t, acceptor=1e-4)[0])
s_don = slope(lambda t: competing(t, acceptor=-1e-4)[0])
s_fre = slope(lambda t: competing(t, E_AF=3.0)[0])
s_pair = slope(lambda t: competing(t, pair_bind=B_pair)[0])
assert abs(competing(kT, acceptor=1e-4)[0] / 2.5e-5 - 1) < 1e-3
assert abs(s_acc) < 2e-3
assert abs(s_don - E_S / 2) < 2e-3
assert abs(s_fre - 1.5) < 5e-3
assert abs(s_pair - (E_S - B_pair) / 2) < 5e-3
x_acc = competing(kT, acceptor=1e-6)[0]
x_fre = competing(kT, E_AF=4.0)[0]
x_weak = competing(kT, pair_bind=1.0)[0]
x_pair, n_pair = competing(kT, pair_bind=B_pair)
trio_ways = neighbours * (neighbours - 1) // 2
n_trio = trio_ways * np.exp(-(E_S - B_trio) / kT)
x_total = x_pair + n_pair / 2 + n_trio
B_limit = E_S / 3 - kT * np.log(neighbours)

# --- Screening and a thin film between electrodes at -0.1 V ---------------
eps = eps_r * sc.epsilon_0
debye = np.sqrt(eps * kT / (sc.e * 24 * N_cation * x0))
bjerrum = coulomb / (eps_r * kT) * 1e-10
screen_factor = np.exp(8 * bjerrum / (2 * debye))
points, phi_edge = 201, -0.1
h = film_nm * 1e-9 / (points - 1)
lap = (np.diag(-2 * np.ones(points - 2)) + np.diag(np.ones(points - 3), 1)
       + np.diag(np.ones(points - 3), -1))
change = np.zeros(points - 2)
for _ in range(6):
    phi = phi_edge + change
    rho = 4 * sc.e * N_cation * x0 * (np.exp(-2 * phi / kT)
                                      - np.exp(4 * phi / kT))
    change = np.linalg.solve(lap, -rho * h**2 / eps)
film_change = np.max(np.abs(change))
film_factor = np.exp(-2 * (phi_edge + change[len(change) // 2]) / kT)
assert film_change < 1e-3 and debye > 10 * film_nm * 1e-9

# --- Remaining neglected effects ------------------------------------------
level = 3.5                                  # rough (2+/0) level above VBM
neutral_ratio = np.exp(-2 * (level - ef_mid) / kT)
barrier, attempt = 4.0, 1e13                 # rough metal-vacancy jump
wait = np.exp(barrier / kT) / attempt
density = 2 * N_cation * x0 * 1e-6
per_um2 = density * film_nm * 1e-7 * 1e-8

print(f"Schottky energy per set: {E_S:.2f} eV")
print(f"one third of it: {E_S/3:.3f} eV = {E_S/3/hartree:.5f} hartree")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"volume per formula unit: {volume:.1f} angstrom^3")
print(f"gap: {gap:.2f} eV; relative permittivity: {eps_r:.0f}")
print(f"x_O from law: {x0:.4e}")
print(f"x_O from partition sum: {x_count:.4e}")
print(f"slope from partition sum: {slope_count:.5f} eV")
for temp in (1100, 1500):
    print(f"x_O from law at {temp} K: {law(E_S, kB*temp):.3e}")
print(f"x_O from law at 400 K: {law(E_S, kB*400):.2e}")
print(f"oxygen-vacancy density: {density:.3e} cm^-3")
print(f"film thickness: {film_nm:.1f} nm")
print(f"bulk density times film volume: {per_um2:.2f} per um^2")
print(f"modes: {modes}, from {w_perfect:.2f} to {w_defect:.2f} eV")
print(f"vibrational G_S: {G_vib:.4f} eV; H_S: {H_vib:.4f} eV")
print(f"vibrational entropy per set: {S_vib:.3f} k_B")
print(f"x_O factor from vibrations: {vib_factor:.3f}")
print(f"slope with vibrations: {slope_vib:.5f} eV; H_S/3: {H_vib/3:.5f} eV")
print(f"x_O factor from law if E_S is 0.5 eV lower: {law(E_S-0.5, kT)/x0:.2f}")
print(f"intrinsic carrier density: {n_i*1e-6:.2e} cm^-3")
print(f"x_O with carriers, stoichiometric: {x_mid:.4e}")
print(f"oxygen-potential shift for doubly charged x_O +10%: {poor:.2f} eV")
print(f"oxygen-potential shift for doubly charged x_O -10%: {rich:.2f} eV")
print(f"assumed (2+/0) level above valence band: {level:.1f} eV")
print(f"neutral/ionised oxygen vacancies: {neutral_ratio:.1e}")
print(f"x_O with 1 ppm acceptors: {x_acc:.3e}; factor {x_acc/x0:.1f}")
print(f"slope, 100 ppm acceptors: {s_acc:.5f} eV")
print(f"slope, 100 ppm donors: {s_don:.4f} eV")
print(f"slope, Frenkel energy 3 eV: {s_fre:.4f} eV")
print(f"x_O factor, Frenkel energy 4 eV: {x_fre/x0:.3f}")
print(f"metal-oxygen distance: {d_MO:.1f} angstrom")
print(f"oxygen-oxygen distance: {d_OO:.1f} angstrom")
print(f"neighbours: {neighbours}; trio arrangements: {trio_ways}")
print(f"continuum pair binding: {B_pair:.2f} eV; trio: {B_trio:.2f} eV")
print(f"pair binding where pairs matter: {B_limit:.2f} eV")
print(f"free x_O factor, pair binding 1 eV: {x_weak/x0:.5f}")
print(f"free x_O factor, continuum pair binding: {x_pair/x0:.1f}")
print(f"slope of free x_O, continuum pair binding: {s_pair:.3f} eV")
print(f"total x_O with pairs and trios: {x_total:.2e}")
print(f"total x_O factor with pairs and trios: {x_total/x0:.0f}")
print(f"Debye length: {debye*1e9:.1f} nm")
print(f"x_O factor from ionic screening: {screen_factor:.4f}")
print(f"electrode potential: {phi_edge:.2f} V")
print(f"largest potential change inside film: {film_change:.1e} V")
print(f"mean-field x_O factor in film centre: {film_factor:.2f}")
print(f"assumed metal-vacancy barrier: {barrier:.1f} eV")
print(f"assumed attempt rate: {attempt:.0e} s^-1")
print(f"mean wait for a metal-vacancy jump along one path: {wait:.0f} s")
print("verified")
```

Running it gives:

```
Schottky energy per set: 6.00 eV
one third of it: 2.000 eV = 0.07350 hartree
temperature: 1300 K; kT: 0.11203 eV
volume per formula unit: 35.0 angstrom^3
gap: 5.80 eV; relative permittivity: 20
x_O from law: 1.7640e-08
x_O from partition sum: 1.7640e-08
slope from partition sum: 2.00002 eV
x_O from law at 1100 K: 6.867e-10
x_O from law at 1500 K: 1.907e-07
x_O from law at 400 K: 6.33e-26
oxygen-vacancy density: 1.008e+15 cm^-3
film thickness: 3.0 nm
bulk density times film volume: 3.02 per um^2
modes: 12, from 0.06 to 0.05 eV
vibrational G_S: 5.7500 eV; H_S: 5.9903 eV
vibrational entropy per set: 2.145 k_B
x_O factor from vibrations: 2.104
slope with vibrations: 1.99676 eV; H_S/3: 1.99675 eV
x_O factor from law if E_S is 0.5 eV lower: 4.43
intrinsic carrier density: 1.29e+09 cm^-3
x_O with carriers, stoichiometric: 1.7640e-08
oxygen-potential shift for doubly charged x_O +10%: -2.91 eV
oxygen-potential shift for doubly charged x_O -10%: 2.96 eV
assumed (2+/0) level above valence band: 3.5 eV
neutral/ionised oxygen vacancies: 2.2e-05
x_O with 1 ppm acceptors: 2.501e-07; factor 14.2
slope, 100 ppm acceptors: 0.00000 eV
slope, 100 ppm donors: 3.0000 eV
slope, Frenkel energy 3 eV: 1.5000 eV
x_O factor, Frenkel energy 4 eV: 1.165
metal-oxygen distance: 2.1 angstrom
oxygen-oxygen distance: 2.8 angstrom
neighbours: 7; trio arrangements: 21
continuum pair binding: 2.74 eV; trio: 4.46 eV
pair binding where pairs matter: 1.78 eV
free x_O factor, pair binding 1 eV: 1.00015
free x_O factor, continuum pair binding: 51.5
slope of free x_O, continuum pair binding: 1.629 eV
total x_O with pairs and trios: 2.37e-05
total x_O factor with pairs and trios: 1345
Debye length: 101.2 nm
x_O factor from ionic screening: 1.0257
electrode potential: -0.10 V
largest potential change inside film: 1.2e-05 V
mean-field x_O factor in film centre: 5.96
assumed metal-vacancy barrier: 4.0 eV
assumed attempt rate: 1e+13 s^-1
mean wait for a metal-vacancy jump along one path: 321 s
verified
```
